# Summed Rate of Zone-Centre Optical Phonon Emission by Electrons in Graphene: test program

```python
"""Emission of zone-centre optical phonons by a graphene conduction electron.

Result under test (empty final states, cold lattice, LO and TO summed):
    rate(E) = (3 sqrt(3)/2) beta^2 |E - hbar omega| / (M omega b^2)
E     electron energy from the Dirac point     b     bond length
t     nearest-neighbour hopping                M     carbon atom mass
beta  = -(b/t) dt/db                           omega phonon angular frequency
Units inside the program: eV, nm, ps. The other road is the golden rule on
the hopping lattice, with true energy contours and full lattice coupling.
"""
import numpy as np
from scipy import constants as sc

EV = sc.e
HBAR = sc.hbar / EV * 1e12                         # eV ps
MASS = 12.011 * sc.atomic_mass                     # kg
HB2_M = sc.hbar**2 / MASS / EV * 1e18              # hbar^2/M in eV nm^2
KB = sc.k / EV                                     # eV/K

# rough typical values for graphene
b, t, slope = 0.142, 3.0, -45.0                    # nm, eV, eV/nm
hw_gamma, hw_edge = 0.196, 0.161                   # eV
beta = -slope * b / t
hv = 1.5 * t * b                                   # eV nm
cell_area = 1.5 * np.sqrt(3) * b**2

unit_bonds = np.array([[0, 1], [np.sqrt(3)/2, -0.5], [-np.sqrt(3)/2, -0.5]])
bonds = b * unit_bonds                             # from an A atom to its B atoms
K_POINT = np.array([4*np.pi/(3*np.sqrt(3)*b), 0.0])


def formula_rate(E, hw):
    """Closed formula, in 1/ps."""
    return 1.5*np.sqrt(3)*beta**2*HB2_M/(b**2*hw*HBAR)*np.abs(E - hw)


def structure(k):
    return np.exp(1j * (k @ bonds.T)).sum(-1)


def bond_vector(k):
    return np.exp(1j * (k @ bonds.T)) @ unit_bonds


def spinor(k, band):
    f = structure(k)
    upper = np.ones_like(f) / np.sqrt(2)
    return upper, -band * np.conj(f) / np.abs(f) / np.sqrt(2)


def coupling(k, kf, band, band_f):
    """Coefficients of the A and B displacement amplitudes in <kf|dH|k>."""
    a, c = spinor(k, band)
    af, cf = spinor(kf, band_f)
    ab = (np.conj(af) * c)[..., None]
    ba = (np.conj(cf) * a)[..., None]
    d, df = bond_vector(k), bond_vector(kf)
    return (slope * (ab*d + ba*np.conj(df)),
            -slope * (ab*df + ba*np.conj(d)))


def contour(center, energy, angles):
    """Points of a constant-energy contour and the weight r/|dE/dr|."""
    n = np.stack([np.cos(angles), np.sin(angles)], -1)

    def level(r):
        return t * np.abs(structure(center + r[:, None]*n))
    low = np.zeros(len(angles))
    high = np.full(len(angles), 0.3*K_POINT[0])
    for _ in range(60):
        mid = 0.5*(low + high)
        below = level(mid) < abs(energy)
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    r = 0.5*(low + high)
    h = 1e-4*r
    gradient = (level(r + h) - level(r - h)) / (2*h)
    return center + r[:, None]*n, r/np.abs(gradient)


def optical_sum(cA, cB, q):
    return (np.abs((cA - cB)/np.sqrt(2))**2).sum(-1)


def optical_long(cA, cB, q):
    direction = q / np.linalg.norm(q, axis=-1)[:, None]
    return np.abs(((cA - cB)/np.sqrt(2)*direction).sum(-1))**2


def all_modes(cA, cB, q):
    return (np.abs(cA)**2 + np.abs(cB)**2).sum(-1)


def single_edge_mode(cA, cB, q):
    mode = np.conj(np.concatenate([bond_vector(K_POINT), -bond_vector(-K_POINT)]))
    mode = mode / np.linalg.norm(mode)
    return np.abs(np.concatenate([cA, cB], -1) @ mode)**2


def lattice_rate(E, hw, weight, final_center=K_POINT):
    """Golden rule on the lattice, averaged over the initial direction, 1/ps."""
    start, _ = contour(K_POINT, E, 0.07 + 2*np.pi*np.arange(24)/24)
    n_final = 720
    end, density = contour(final_center, E - hw,
                           0.011 + 2*np.pi*np.arange(n_final)/n_final)
    band_f = np.sign(E - hw)
    total = 0.0
    for k in start:
        cA, cB = coupling(k, end, 1, band_f)
        total += (density*weight(cA, cB, k - end)).sum()*2*np.pi/n_final
    total /= len(start)
    return 2*np.pi/HBAR * cell_area/(2*np.pi)**2 * HB2_M/(2*hw) * total


# Test: Bloch coupling against finite differences of a displaced supercell
L = 6
a1, a2 = bonds[0] - bonds[1], bonds[0] - bonds[2]
recip = 2*np.pi*np.linalg.inv(np.array([a1, a2])).T
ij = [(i, j) for i in range(L) for j in range(L)]
posA = np.array([i*a1 + j*a2 for i, j in ij])
posB = posA + bonds[0]
n_cells = L*L


def supercell(uA, uB):
    H = np.zeros((2*n_cells, 2*n_cells))
    for m, (i, j) in enumerate(ij):
        for s, (di, dj) in enumerate([(0, 0), (1, 0), (0, 1)]):
            p = ((i - di) % L)*L + (j - dj) % L
            length = np.linalg.norm(bonds[s] + uB[p] - uA[m])
            hop = -t*np.exp(-beta*(length/b - 1))
            H[m, n_cells + p] += hop
            H[n_cells + p, m] += hop
    return H


def bloch(k, band):
    a, c = spinor(k, band)
    return np.concatenate([a*np.exp(1j*posA @ k), c*np.exp(1j*posB @ k)])/L


rng = np.random.default_rng(4)
for m_start, m_end, band_f in [((1, 2), (3, 1), 1), ((2, 1), (1, 5), -1)]:
    k, kf = np.array(m_start) @ recip/L, np.array(m_end) @ recip/L
    eA, eB = rng.normal(size=2), rng.normal(size=2)
    waveA = np.exp(1j*posA @ (kf - k))[:, None]*eA
    waveB = np.exp(1j*posB @ (kf - k))[:, None]*eB
    h, element = 1e-5, 0
    for factor, part in [(1, np.real), (1j, np.imag)]:
        uA, uB = h*part(waveA), h*part(waveB)
        dH = (supercell(uA, uB) - supercell(-uA, -uB))/(2*h)
        element += factor*(np.conj(bloch(kf, band_f)) @ dH @ bloch(k, 1))
    cA, cB = coupling(k, kf, 1, band_f)
    assert abs(element - cA @ eA - cB @ eB) < 1e-5*abs(slope)

# Tests near the Dirac point; lattice corrections of first order in E/t cancel
# in the average over directions
hw_small = 0.002
sum_errors, share_errors, long_slopes = [], [], []
for E in [0.0006, 0.0015, 0.003, 0.008]:
    both = lattice_rate(E, hw_small, optical_sum)
    longitudinal = lattice_rate(E, hw_small, optical_long)
    r = (E - hw_small)/E
    share = 0.5*(1 + (r if abs(r) < 1 else 1/r))
    sum_errors.append(abs(both/formula_rate(E, hw_small) - 1))
    share_errors.append(abs(longitudinal/both - share))
    long_slopes.append(longitudinal/abs(E - hw_small))
    edge = lattice_rate(E, hw_small, all_modes, -K_POINT)
    one = lattice_rate(E, hw_small, single_edge_mode, -K_POINT)
    assert abs(edge/formula_rate(E, hw_small) - 1) < 0.01
    assert abs(one/edge - 1) < 0.01
assert max(sum_errors) < 0.01
assert max(share_errors) < 0.01
assert max(long_slopes) > 1.5*min(long_slopes)     # LO alone is not linear

# Carrier-carrier estimate for the cold doped sheet
fermi, kappa = 0.3, 3.35                           # eV below Dirac point; mean permittivity
kF = fermi/hv


def sea_integral(q, w):
    """Integral d2p of overlap * delta(p' - p - w) over allowed transitions."""
    def G(u):
        u = np.maximum(u, 1.0)
        return 0.5*(u*np.sqrt(u*u - 1) - np.arccosh(u))
    return 0.5*q*q/np.sqrt(q*q - w*w)*(G((2*kF + w)/q) - G((2*kF - w)/q))


q0, w0, width, n_grid = 0.5, 0.2, 0.005, 1800
p = ((np.arange(n_grid) + 0.5)*kF/n_grid)[:, None]
angle = ((np.arange(n_grid) + 0.5)*np.pi/n_grid)[None, :]
pf = np.sqrt(p*p + q0*q0 + 2*p*q0*np.cos(angle))
overlap = 0.5*(1 + (p + q0*np.cos(angle))/pf)
delta = np.exp(-0.5*((pf - p - w0)/width)**2)/(width*np.sqrt(2*np.pi))
brute = 2*(p*overlap*delta*(pf > kF)).sum()*kF/n_grid*np.pi/n_grid
assert abs(brute/sea_integral(q0, w0) - 1) < 0.02  # finite width of the delta


def carrier_rate(E):
    k = E/hv
    n = 600
    kf = ((np.arange(n) + 0.5)*k/n)[:, None]
    theta = np.geomspace(1e-4, np.pi, 1200)[None, :]
    w = k - kf
    q = np.sqrt(w*w + 4*k*kf*np.sin(theta/2)**2)
    spectrum = 4/(2*np.pi)**2*sea_integral(q, w)/hv
    bare = EV/(2*sc.epsilon_0*kappa)*1e9           # eV nm
    screened = 1/np.abs(q/bare + 2*fermi/(np.pi*hv**2) + 1j*np.pi*spectrum)**2
    y = kf*screened*np.cos(theta/2)**2*spectrum
    inner = (0.5*(y[:, 1:] + y[:, :-1])*np.diff(theta)).sum()*k/n
    return 2*np.pi/HBAR*2*inner/(2*np.pi)**2


def bose(T):
    return 1/np.expm1(hw_gamma/(KB*T))


print(f"bond length b = {b:.3f} nm; hopping t = {t:.1f} eV")
print(f"hopping slope dt/db = {slope:.1f} eV/nm; beta = {beta:.3f}")
print(f"carbon mass M = {MASS:.4e} kg")
print(f"hbar v = {hv:.4f} eV nm; v = {hv/HBAR*1e3:.3e} m/s")
print(f"zone-centre phonon energy = {hw_gamma:.3f} eV")
print(f"zone-edge phonon energy = {hw_edge:.3f} eV")
print(f"phonon angular frequency = {hw_gamma/HBAR*1e12:.4e} rad/s")
coefficient = formula_rate(1 + hw_gamma, hw_gamma)
print(f"rate per eV of |E - hbar omega| = {coefficient:.3f} 1/(ps eV)")
print(f"Fermi level below Dirac point = {fermi:.2f} eV")
print(f"hole density = {kF**2/np.pi*1e14:.2e} 1/cm2")
print(f"largest test error, summed rate = {max(sum_errors):.1e} (relative)")
print(f"largest test error, LO share = {max(share_errors):.1e} (absolute)")
print("rates: closed formula; lattice/formula; LO share from lattice")
for E in [0.05, 0.10, 0.30, 0.50, 0.80]:
    rate = formula_rate(E, hw_gamma)
    both = lattice_rate(E, hw_gamma, optical_sum)
    part = lattice_rate(E, hw_gamma, optical_long)/both
    print(f"  E = {E:.2f} eV: {rate:.3f} 1/ps; {both/rate:.4f}; {part:.3f}")
print("zone-centre-only cascade, mean wait before each emission")
E = 0.8
for _ in range(5):
    print(f"  {E:.3f} eV to {E-hw_gamma:.3f} eV: {1/formula_rate(E, hw_gamma):.3f} ps")
    E -= hw_gamma
E0 = 0.8
rate0 = formula_rate(E0, hw_gamma)
print("neglected effects")
print(f"  zone-edge rate at 0.8 eV = {formula_rate(E0, hw_edge):.3f} 1/ps")
print(f"  zone-edge rate at 0.212 eV = {formula_rate(E0-3*hw_gamma, hw_edge):.3f} 1/ps")
print(f"  zone-edge rate at E = 0.196 eV = {formula_rate(hw_gamma, hw_edge):.3f} 1/ps")
print(f"  phonon occupation at 300 K = {bose(300):.2e}; at 1500 K = {bose(1500):.3f}")
absorb = coefficient*bose(300)*2*hw_gamma
print(f"  absorption rate at E = 0.196 eV, 300 K = {absorb:.2e} 1/ps")
lowest = 0.05 - hw_gamma
filled = 1/(np.exp((lowest + fermi)/(KB*300)) + 1)
print(f"  filling of state at {lowest:.3f} eV, 300 K = {filled:.2e}")
lowest = E0 - 5*hw_gamma
filled = 1/(np.exp((lowest + fermi)/(KB*300)) + 1)
print(f"  filling of state at {lowest:.3f} eV, 300 K = {filled:.2e}")
print(f"  broadening hbar*rate at 0.8 eV = {HBAR*rate0*1e3:.2f} meV")
q_max = (2*E0 - hw_gamma)/hv
print(f"  largest phonon wavevector at 0.8 eV = {q_max:.2f} 1/nm")
print(f"  the same over the Gamma-K distance = {q_max/K_POINT[0]:.3f}")
potential = 20.0                                   # eV, rough, unscreened
k0 = E0/hv*1e9
th = 2*np.pi*(np.arange(400) + 0.5)/400
mean_q2 = np.mean(2*k0**2*(1 - np.cos(th))*0.5*(1 + np.cos(th)))
areal = 2*MASS/(cell_area*1e-18)
states = k0/(2*np.pi*hv*EV*1e-9)
loss = np.pi*sc.hbar*(potential*EV)**2/areal*mean_q2*states/EV*1e-12
print(f"  acoustic deformation potential = {potential:.0f} eV")
print(f"  acoustic energy loss at 0.8 eV = {loss:.4f} eV/ps")
print(f"  zone-centre optical energy loss at 0.8 eV = {hw_gamma*rate0:.3f} eV/ps")
print(f"  mean relative permittivity around sheet = {kappa:.2f}")
print(f"  carrier-carrier rate at 0.8 eV, estimate = {carrier_rate(E0):.1f} 1/ps")
print("all assertions hold")
```

Printed output:

```
bond length b = 0.142 nm; hopping t = 3.0 eV
hopping slope dt/db = -45.0 eV/nm; beta = 2.130
carbon mass M = 1.9945e-26 kg
hbar v = 0.6390 eV nm; v = 9.708e+05 m/s
zone-centre phonon energy = 0.196 eV
zone-edge phonon energy = 0.161 eV
phonon angular frequency = 2.9778e+14 rad/s
rate per eV of |E - hbar omega| = 15.770 1/(ps eV)
Fermi level below Dirac point = 0.30 eV
hole density = 7.02e+12 1/cm2
largest test error, summed rate = 4.1e-07 (relative)
largest test error, LO share = 4.8e-07 (absolute)
rates: closed formula; lattice/formula; LO share from lattice
  E = 0.05 eV: 2.302 1/ps; 1.0006; 0.329
  E = 0.10 eV: 1.514 1/ps; 1.0002; 0.020
  E = 0.30 eV: 1.640 1/ps; 0.9995; 0.673
  E = 0.50 eV: 4.794 1/ps; 1.0003; 0.802
  E = 0.80 eV: 9.525 1/ps; 1.0043; 0.873
zone-centre-only cascade, mean wait before each emission
  0.800 eV to 0.604 eV: 0.105 ps
  0.604 eV to 0.408 eV: 0.155 ps
  0.408 eV to 0.212 eV: 0.299 ps
  0.212 eV to 0.016 eV: 3.963 ps
  0.016 eV to -0.180 eV: 0.352 ps
neglected effects
  zone-edge rate at 0.8 eV = 12.268 1/ps
  zone-edge rate at 0.212 eV = 0.979 1/ps
  zone-edge rate at E = 0.196 eV = 0.672 1/ps
  phonon occupation at 300 K = 5.10e-04; at 1500 K = 0.281
  absorption rate at E = 0.196 eV, 300 K = 3.15e-03 1/ps
  filling of state at -0.146 eV, 300 K = 2.58e-03
  filling of state at -0.180 eV, 300 K = 9.55e-03
  broadening hbar*rate at 0.8 eV = 6.27 meV
  largest phonon wavevector at 0.8 eV = 2.20 1/nm
  the same over the Gamma-K distance = 0.129
  acoustic deformation potential = 20 eV
  acoustic energy loss at 0.8 eV = 0.0425 eV/ps
  zone-centre optical energy loss at 0.8 eV = 1.867 eV/ps
  mean relative permittivity around sheet = 3.35
  carrier-carrier rate at 0.8 eV, estimate = 43.3 1/ps
all assertions hold
```
